# Half an excess electron at the abrupt Ge/GaAs(001) interface: verification in Python

```python
"""Electron counting at a Ge/GaAs(001) interface.

Result under test: an As-terminated GaAs layer bonded to Ge has an excess of
nu = 1/2 - x electrons per 1x1 cell when a fraction x of its interfacial As
plane is replaced by Ge. With all bonds filled the fixed charge is +nu.
At x = 1/2 the net charge vanishes, but a dipole remains.

Symbols: a = cubic lattice constant, area = a^2/2 = 1x1 cell area,
V1 = coupling of hybrids on one atom, V2 = coupling along a bond,
delta = hybrid energy of Ga above Ge and of Ge above As.
Atomic positions are integers in units of a/4. Electrostatics is in atomic units.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad

HARTREE = sc.physical_constants["Hartree energy in eV"][0]
BOHR = sc.physical_constants["Bohr radius"][0] * 1e10
FIELD_AU = sc.physical_constants["atomic unit of electric field"][0] / 1e8

# Round parameters of the hybrid model, in eV
V1, V2, delta = 1.0, 4.5, 1.5
hybrid_energy = {3: delta, 4: 0.0, 5: -delta}
PLANES = 32
MESH = 4

bond_vectors = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
u1, u2 = np.array([2, 2, 0]), np.array([2, -2, 0])
plane_origin = np.array([[0, 0, 0], [1, 1, 1], [2, 0, 2], [1, -1, 3]])


def make_superlattice(m1, m2, replaced, gaas_planes=17):
    """GaAs starts at plane 0 with As; both outer As planes may be mixed."""
    valence = np.full((PLANES, m1 * m2), 4)
    for n in range(gaas_planes):
        valence[n] = 5 if n % 2 == 0 else 3
    if replaced:
        valence[0, :replaced] = 4
        valence[gaas_planes - 1, :replaced] = 4
    positions = []
    for n in range(PLANES):
        for i in range(m1):
            for j in range(m2):
                shift = np.array([0, 0, 4 * (n // 4)])
                positions.append(plane_origin[n % 4] + shift + i * u1 + j * u2)
    cell = np.array([m1 * u1, m2 * u2, [0, 0, PLANES]])
    return valence, np.array(positions), cell


def find_bonds(positions, cell):
    """Locate the four neighbours of each even-plane atom from coordinates."""
    inverse = np.linalg.inv(cell)
    bonds = []
    for i in np.flatnonzero(positions[:, 2] % 2 == 0):
        for t, vector in enumerate(bond_vectors):
            fractional = (positions[i] + vector - positions) @ inverse
            nearest = np.rint(fractional)
            match = np.flatnonzero(
                np.all(np.abs(fractional - nearest) < 1e-7, axis=1))
            assert len(match) == 1
            j = match[0]
            bonds.append((i, j, t, nearest[j]))
    return bonds


def analyse(m1, m2, replaced, gaas_planes=17):
    valence, positions, cell = make_superlattice(m1, m2, replaced, gaas_planes)
    z_val = valence.ravel()
    atoms, cells = len(z_val), m1 * m2
    bonds = find_bonds(positions, cell)
    energies = np.array([hybrid_energy[int(z)] for z in z_val])
    onsite = np.kron(np.eye(atoms), -V1 * (np.ones((4, 4)) - np.eye(4)))
    onsite = onsite + np.diag(np.repeat(energies, 4))

    # Rigorous limits of the gap from isolated bonds plus on-site coupling
    bonding, antibonding = [], []
    for i, j, t, R in bonds:
        mean = (energies[i] + energies[j]) / 2
        split = np.hypot(V2, (energies[i] - energies[j]) / 2)
        bonding.append(mean - split)
        antibonding.append(mean + split)
    lower_limit = max(bonding) + V1
    upper_limit = min(antibonding) - 3 * V1
    assert lower_limit < upper_limit
    middle = (lower_limit + upper_limit) / 2

    electrons = np.zeros(atoms)
    top, bottom = -np.inf, np.inf
    n1, n2 = MESH // m1, MESH // m2
    for p in range(n1):
        for q in range(n2):
            H = onsite.astype(complex)
            for i, j, t, R in bonds:
                phase = np.exp(2j * np.pi * (p * R[0] / n1 + q * R[1] / n2))
                H[4 * i + t, 4 * j + t] -= V2 * phase
                H[4 * j + t, 4 * i + t] -= V2 * np.conj(phase)
            levels, states = np.linalg.eigh(H)
            below = int(np.sum(levels < middle))
            # State count from diagonalization against geometric bond count
            assert below == len(bonds)
            top = max(top, levels[below - 1])
            bottom = min(bottom, levels[below])
            weight = np.abs(states[:, :below]) ** 2
            electrons += 2 * weight.sum(axis=1).reshape(atoms, 4).sum(axis=1)
    electrons /= n1 * n2
    assert top <= lower_limit + 1e-9
    assert bottom >= upper_limit - 1e-9

    plane_charge = (z_val - electrons).reshape(PLANES, cells).mean(axis=1)
    smooth = (np.roll(plane_charge, 1) + 2 * plane_charge
              + np.roll(plane_charge, -1)) / 4
    ge_planes = PLANES - gaas_planes
    region = np.arange(-((ge_planes + 1) // 2), gaas_planes // 2) % PLANES
    local_charge = smooth[region].sum()
    other_charge = smooth.sum() - local_charge
    region_set = set(region.tolist())
    bond_excess = sum((z_val[i] + z_val[j]) / 4 - 2
                      for i, j, t, R in bonds
                      if int(positions[i, 2]) in region_set) / cells
    total_excess = (z_val.sum() - 2 * len(bonds)) / cells
    return dict(local=local_charge, other=other_charge, bond=bond_excess,
                total=total_excess, planes=plane_charge, top=top,
                bottom=bottom, low=lower_limit, high=upper_limit)


cases = [(0.0, 1, 1, 0), (0.25, 2, 2, 1), (0.5, 2, 1, 1), (1.0, 1, 1, 1)]
results = {}
for x, m1, m2, replaced in cases:
    r = analyse(m1, m2, replaced)
    predicted = 0.5 - x
    assert abs(r["bond"] - predicted) < 1e-12
    assert abs(r["total"] / 2 - predicted) < 1e-12
    # Finite layers leave small exponential tails in the local charge
    assert abs(r["local"] - predicted) < 1e-4
    results[x] = r

# A stoichiometric GaAs layer has opposite charges at its two abrupt faces
opposite = analyse(1, 1, 0, gaas_planes=16)
assert abs(opposite["local"] - 0.5) < 1e-4
assert abs(opposite["other"] + 0.5) < 1e-4

# Electrostatics with rough typical Ge/GaAs values
a_angstrom, epsilon = 5.65, 14.0
a = a_angstrom / BOHR
spacing, area = a / 4, a**2 / 2


def averaged_potential(charges, plane_coordinates):
    """Periodic Poisson solution averaged over two plane spacings."""
    length = PLANES * spacing
    G = 2 * np.pi * np.arange(1, 601) / length
    z_planes = spacing * np.arange(PLANES)
    structure = np.exp(-1j * np.outer(G, z_planes)) @ charges
    smear = np.exp(-0.5 * (0.1 * spacing * G) ** 2)
    box = np.sinc(G * spacing / np.pi)
    coefficients = 4 * np.pi * structure * smear * box / (area * length * G**2)
    z = spacing * np.asarray(plane_coordinates)
    return 2 * np.real(np.exp(1j * np.outer(z, G)) @ coefficients)


def layer_fields(charges):
    V = averaged_potential(charges, [6.5, 8.5, 22.5, 24.5])
    return -(V[1] - V[0]) / (2 * spacing), -(V[3] - V[2]) / (2 * spacing)


def core_charges(gaas_planes):
    charges = np.zeros(PLANES)
    charges[:gaas_planes] = (-1.0) ** np.arange(gaas_planes)
    return charges


abrupt = core_charges(16)
field_gaas, field_ge = layer_fields(abrupt)
assert np.isclose(field_gaas - field_ge, 4 * np.pi / a**2, rtol=1e-6)
assert np.isclose(field_gaas, 2 * np.pi / a**2, rtol=1e-6)
assert np.isclose(field_ge, -2 * np.pi / a**2, rtol=1e-6)

x_trial = 0.4
partial = abrupt.copy()
partial[0] *= 1 - x_trial
partial[15] *= 1 - x_trial
trial_gaas, trial_ge = layer_fields(partial)
assert np.isclose(trial_gaas - trial_ge,
                  4 * np.pi * (0.5 - x_trial) / area, rtol=1e-6)


def potential_step(charges):
    V = averaged_potential(charges, [8, 24])
    return V[0] - V[1]


mixed_as = core_charges(17)
mixed_as[[0, 16]] *= 0.5
mixed_ga = -mixed_as
two_planes = core_charges(17)
two_planes[[0, 16]] *= 0.25
two_planes[[1, 15]] *= 0.75
step_as = potential_step(mixed_as)
step_ga = potential_step(mixed_ga)
step_two = potential_step(two_planes)
assert np.isclose(step_as, -np.pi / (2 * a), rtol=1e-6)
assert np.isclose(step_ga, np.pi / (2 * a), rtol=1e-6)
assert abs(step_two) < 1e-7
for charges in (mixed_as, mixed_ga, two_planes):
    assert max(abs(f) for f in layer_fields(charges)) < 1e-8

# Engineering values, with an independent SI conversion
sheet_si = 0.5 * sc.e / (area * (BOHR * 1e-10) ** 2)
field_mvcm = 2 * np.pi / (a**2 * epsilon) * FIELD_AU
field_si = sheet_si / (2 * sc.epsilon_0 * epsilon) / 1e8
assert np.isclose(field_mvcm, field_si, rtol=1e-7)
field_v_per_angstrom = field_mvcm * 0.01
step_screened = step_as * HARTREE / epsilon

# Sizes of effects neglected by the ideal charged-interface picture
gap, breakdown, tunnel_mass, temperature = 0.7, 0.1, 0.1, 300.0
gap_length = gap / field_v_per_angstrom
composition_error = 0.5 * breakdown / field_mvcm
gap_au = gap / HARTREE
field_au = field_mvcm / FIELD_AU
action = (4 * np.sqrt(2 * tunnel_mass) * gap_au**1.5 / (3 * field_au))
action_quad = 2 * quad(
    lambda z: np.sqrt(2 * tunnel_mass * max(gap_au - field_au * z, 0.0)),
    0, gap_au / field_au)[0]
assert np.isclose(action, action_quad, rtol=1e-6)

mass_long, mass_trans, valleys = 1.6, 0.08, 4
axis = np.ones(3) / np.sqrt(3)
inverse_mass = (np.eye(3) / mass_trans
                + (1 / mass_long - 1 / mass_trans) * np.outer(axis, axis))
density_mass = np.sqrt(mass_long * mass_trans**2 * inverse_mass[2, 2])
density = 0.5 / area
fermi = np.pi * density / (valleys * density_mass)
in_plane = (inverse_mass[:2, :2]
            - np.outer(inverse_mass[:2, 2], inverse_mass[2, :2])
            / inverse_mass[2, 2])
k = np.linspace(-0.4, 0.4, 1201)
kx, ky = np.meshgrid(k, k, indexing="ij")
kinetic = 0.5 * (in_plane[0, 0] * kx**2 + 2 * in_plane[0, 1] * kx * ky
                 + in_plane[1, 1] * ky**2)
counted = (2 * valleys * np.sum(kinetic < fermi) * (k[1] - k[0]) ** 2
           / (4 * np.pi**2))
# One percent allows for the pixelated edge of the occupied ellipse
assert np.isclose(counted, density, rtol=0.01)
thermal = sc.k * temperature / sc.e

print(f"Hybrid couplings V1, V2: {V1:.1f}, {V2:.1f} eV")
print(f"Hybrid energy step delta: {delta:.1f} eV")
print(f"Superlattice planes; in-plane mesh: {PLANES}; {MESH} x {MESH}")
for x, r in results.items():
    print(f"x={x:.2f}: bond-count excess {r['bond']:+.4f} electron/cell")
    print(f"x={x:.2f}: local filled-bond charge {r['local']:+.5f} e/cell")
r = results[0.0]
print(f"x=0: gap limits from bonds {r['low']:.3f}, {r['high']:.3f} eV")
print(f"x=0: computed gap edges {r['top']:.3f}, {r['bottom']:.3f} eV")
print(f"Mid-layer As, Ga charges: {r['planes'][8]:+.3f}, "
      f"{r['planes'][7]:+.3f} e")
print(f"Opposite abrupt faces: {opposite['local']:+.5f}, "
      f"{opposite['other']:+.5f} e/cell")
print(f"Lattice constant (rough input): {a_angstrom:.2f} angstrom")
print(f"1x1 cell area: {area * BOHR**2:.3f} angstrom^2")
print(f"Relative permittivity (rough input): {epsilon:.1f}")
print(f"Abrupt fixed sheet charge: {sheet_si * 100:.2f} uC/cm2")
print(f"Excess electron density: {sheet_si / sc.e / 1e4:.3e} cm^-2")
print(f"Field magnitude in equal layers: {field_mvcm:.2f} MV/cm")
print(f"Same field: {field_v_per_angstrom:.4f} V/angstrom")
print(f"Half-As bare potential step: {step_as * HARTREE:+.3f} V")
print(f"Half-As screened potential step: {step_screened:+.3f} V")
print(f"Half-As electron-energy step: {-step_screened:+.3f} eV")
print(f"Half-Ga screened potential step: "
      f"{step_ga * HARTREE / epsilon:+.3f} V")
print(f"Two-plane bare step magnitude: {abs(step_two) * HARTREE:.6f} V")
print(f"Half-As step for permittivity 13, 16: "
      f"{step_as * HARTREE / 13:+.3f}, {step_as * HARTREE / 16:+.3f} V")
print(f"Band gap (rough input): {gap:.2f} eV")
print(f"Breakdown field (rough input): {breakdown:.2f} MV/cm")
print(f"Field / breakdown field: {field_mvcm / breakdown:.1f}")
print(f"Length for a gap-sized drop: {gap_length:.2f} angstrom")
print(f"Allowed composition error |x-1/2|: {composition_error:.5f}")
print(f"Tunnelling mass (round input): {tunnel_mass:.2f} electron mass")
print(f"Triangular-barrier tunnelling exponent: {action:.3f}")
print(f"Valley masses (rough input): {mass_long:.2f}, "
      f"{mass_trans:.2f} electron mass")
print(f"Number of Ge valleys: {valleys}")
print(f"In-plane density mass: {density_mass:.3f} electron mass")
print(f"One-subband Fermi energy: {fermi * HARTREE:.3f} eV")
print(f"Temperature of use: {temperature:.0f} K")
print(f"Thermal energy: {thermal:.4f} eV")
print("finished without a failed check")
```

Running it gives:

```
Hybrid couplings V1, V2: 1.0, 4.5 eV
Hybrid energy step delta: 1.5 eV
Superlattice planes; in-plane mesh: 32; 4 x 4
x=0.00: bond-count excess +0.5000 electron/cell
x=0.00: local filled-bond charge +0.50000 e/cell
x=0.25: bond-count excess +0.2500 electron/cell
x=0.25: local filled-bond charge +0.25000 e/cell
x=0.50: bond-count excess +0.0000 electron/cell
x=0.50: local filled-bond charge +0.00000 e/cell
x=1.00: bond-count excess -0.5000 electron/cell
x=1.00: local filled-bond charge -0.50000 e/cell
x=0: gap limits from bonds -3.500, 0.812 eV
x=0: computed gap edges -3.500, 1.481 eV
Mid-layer As, Ga charges: -0.160, +0.160 e
Opposite abrupt faces: +0.50000, -0.50000 e/cell
Lattice constant (rough input): 5.65 angstrom
1x1 cell area: 15.961 angstrom^2
Relative permittivity (rough input): 14.0
Abrupt fixed sheet charge: 50.19 uC/cm2
Excess electron density: 3.133e+14 cm^-2
Field magnitude in equal layers: 20.24 MV/cm
Same field: 0.2024 V/angstrom
Half-As bare potential step: -4.003 V
Half-As screened potential step: -0.286 V
Half-As electron-energy step: +0.286 eV
Half-Ga screened potential step: +0.286 V
Two-plane bare step magnitude: 0.000000 V
Half-As step for permittivity 13, 16: -0.308, -0.250 V
Band gap (rough input): 0.70 eV
Breakdown field (rough input): 0.10 MV/cm
Field / breakdown field: 202.4
Length for a gap-sized drop: 3.46 angstrom
Allowed composition error |x-1/2|: 0.00247
Tunnelling mass (round input): 0.10 electron mass
Triangular-barrier tunnelling exponent: 0.625
Valley masses (rough input): 1.60, 0.08 electron mass
Number of Ge valleys: 4
In-plane density mass: 0.296 electron mass
One-subband Fermi energy: 0.634 eV
Temperature of use: 300 K
Thermal energy: 0.0259 eV
finished without a failed check
```
